# The parabolic negative-ion core of an electronegative plasma: a program that tests the result

```python
# Result under test: in a slab of half-width L with nearly uniform electrons,
# the negative-ion density is n_neg = n_neg0*(1 - x^2/L^2), with
#   nu_iz = 4*D_pos*alpha0/L^2,
#   (8/15)*alpha0^2 + (2/3)*alpha0 = nu_att/(k_rec*ne0),
# when alpha0 = n_neg0/ne0 is large, nu_att << nu_iz, and the negative-ion
# core fills the slab up to an imposed plasma edge (not a wall) at x = L,
# where n_neg << n_neg0.
# nu_iz, nu_att: ionization and attachment rates per electron;
# k_rec: ion-ion recombination coefficient; D_pos, D_neg: ion diffusion
# coefficients; gamma = Te/Ti; xi = x/L. Rates are multiplied by hbar (eV),
# diffusion coefficients by hbar (eV A^2), k_rec by hbar (eV A^3).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp, cumulative_trapezoid
from scipy.special import lambertw

hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10
hbar_eVs = const.hbar / const.e

# Chosen model parameters
Te, Ti = 3.0, 0.03               # eV
mass_pos, mass_neg = 6e4, 3e4    # electron masses
nu_mom = 2e-9                    # eV, ion momentum-transfer rate
L = 1e8                          # A
ne0 = 1e-17                      # A^-3
k_rec = 50.0                     # eV A^3
nu_att = 1e-12                   # eV

gamma = Te / Ti
D_pos = hartree * bohr**2 / mass_pos * Ti / nu_mom
D_neg = hartree * bohr**2 / mass_neg * Ti / nu_mom
c_pos = np.sqrt(Ti * hartree * bohr**2 / mass_pos)   # hbar*speed, eV A
mean_path = D_pos / c_pos
friction_ratio = D_pos / D_neg

# Closed formulas
budget = nu_att / (k_rec * ne0)
alpha0 = (-2/3 + np.sqrt(4/9 + 32/15 * budget)) / (16/15)
nu_iz = 4 * D_pos * alpha0 / L**2
edge_pos = 4 * mean_path * alpha0 / L
debye = np.sqrt(Ti / (4*np.pi * hartree * bohr * 2 * alpha0 * ne0))

# Full model: quasineutral, with drift-diffusion for the ions, Boltzmann
# electrons (no electron friction) and an imposed positive-ion exit speed
# c_pos at x = L; nu_iz depends on that choice.
# Unknowns: a = n_neg/ne0, s = ne/ne0 and the
# ion fluxes gp, gn in units of D_pos*ne0/L; the parameter is nu_iz*L^2/D_pos.
exit_speed = c_pos * L / D_pos


def solve_discharge(factor, mesh, guess, rate_guess):
    attach = factor * nu_att * L**2 / D_pos
    recomb = factor * k_rec * ne0 * L**2 / D_pos

    def rhs(xi, y, p):
        a, s, gp, gn = y
        ds = (-gp + friction_ratio*gn) / (1 + gamma*(2*a + s)/s)
        da = gamma*a*ds/s - friction_ratio*gn
        loss = recomb * a * (a + s)
        return np.vstack([da, ds, p[0]*s - loss, attach*s - loss])

    def bc(y0, y1, p):
        return np.array([y0[1] - 1, y0[2], y0[3], y1[3],
                         y1[2]/exit_speed - (y1[0] + y1[1])])

    sol = solve_bvp(rhs, bc, mesh, guess, p=[rate_guess],
                    tol=1e-6, max_nodes=20000)
    assert sol.success, sol.message
    assert np.all(sol.y[:2] > 0)
    return sol


mesh = np.linspace(0, 1, 401)
a_guess = alpha0*(1 - mesh**2) + max(edge_pos - 1, 0.2)*mesh**2
guess = np.vstack([a_guess, (a_guess/alpha0)**(1/gamma),
                   4*alpha0*mesh, np.zeros_like(mesh)])
full = solve_discharge(1, mesh, guess, 4*alpha0)
xi = np.linspace(0, 1, 8001)
a, s, gp, gn = full.sol(xi)
da, ds = full.sol(xi, 1)[:2]
field = -gamma * ds / s          # E*L/Ti
n_pos = a + s

# The solution obeys the two original flux laws
scale = np.max(gp)
assert np.max(abs(-(da + ds) + n_pos*field - gp)) < 1e-3*scale
assert np.max(abs(-(da + a*field)/friction_ratio - gn)) < 1e-3*scale

# Summed pressure balance, with the friction integrated numerically
pressure = 2*a + (1 + gamma)*s
friction = cumulative_trapezoid(gp + friction_ratio*gn, xi, initial=0)
assert np.max(abs(pressure[0] - pressure - friction)) < 1e-3*pressure[0]

# Leading-order formulas against the full model; the tolerances allow for
# finite alpha0, finite edge density and weak recombination
alpha0_full = a[0]
nu_iz_full = full.p[0] * D_pos / L**2
deviation = a/a[0] - (1 - xi**2)
assert abs(alpha0_full/alpha0 - 1) < 0.05
assert abs(nu_iz_full/nu_iz - 1) < 0.10
assert np.max(abs(deviation)) < 0.05
assert abs(n_pos[-1]/edge_pos - 1) < 0.10

# Integrated recombination relative to integrated ionization
rec_density = k_rec*ne0 * a * n_pos
rec_fraction = np.trapezoid(rec_density, xi) if hasattr(np, "trapezoid") \
    else np.trapz(rec_density, xi)
electron_mean = cumulative_trapezoid(s, xi)[-1]
rec_fraction /= nu_iz_full * electron_mean
assert abs(rec_fraction/(nu_att/nu_iz_full) - 1) < 1e-3

# Negative-ion flux and its friction
shape = 7*xi/8 - 5*xi**3/4 + 3*xi**5/8
flux_formula = -nu_att*L**2/D_pos * shape
flux_error = np.max(abs(gn - flux_formula)) / np.max(abs(flux_formula))
assert flux_error < 0.20
inside = xi > 0.05
friction_max = np.max(friction_ratio*abs(gn[inside])/gp[inside])
friction_bound = 7/8 * nu_att/nu_iz * friction_ratio
assert friction_max < 1.1*friction_bound

# Field, potential and electron uniformity
i6, i8 = np.argmin(abs(xi - 0.6)), np.argmin(abs(xi - 0.8))
field_formula = 2*0.6/(1 - 0.6**2)
assert abs(field[i6]/field_formula - 1) < 0.08
drop_formula = Ti*np.log(1/(1 - 0.8**2))
drop_full = Te*np.log(1/s[i8])
assert abs(drop_full/drop_formula - 1) < 0.10
s8_formula = (1 - 0.8**2)**(1/gamma)
assert abs(s[i8] - s8_formula) < 0.002
drift8 = gp[i8] / (n_pos[i8]*exit_speed)
assert drift8 < 0.2 and debye < 0.01*L

# Uniform electrons alone: integrate the positive-ion flux law and compare
# with the implicit solution, at small and at large electronegativity
uniform = {}
for start in (1.0, alpha0):
    run = solve_ivp(lambda z, y: -4*start*z/(2 + 1/y), (0, 0.8), [start],
                    rtol=1e-9, atol=1e-11)
    exponent = 2*start*(1 - 0.8**2) + np.log(start)
    closed = lambertw(2*np.exp(exponent)).real / 2
    assert abs(run.y[0, -1]/closed - 1) < 1e-6
    uniform[start] = run.y[0, -1]/start
assert uniform[1.0] - 0.36 > 0.1
assert abs(uniform[alpha0] - 0.36) < 0.02

# Raise attachment and recombination together: same predicted alpha0, but
# recombination now competes with ionization
strong = full
for factor in (3, 8, 16, 30):
    strong = solve_discharge(factor, strong.x, strong.y, strong.p[0])
strong6 = strong.sol(0.6)[0] / strong.sol(0.0)[0]
strong_ratio = 30*nu_att / (strong.p[0]*D_pos/L**2)
assert strong6 - 0.64 > 0.05
assert strong6 - 0.64 > 2*abs(deviation[i6])

print(f"Te = {Te:.2f} eV, Ti = {Ti:.3f} eV, gamma = {gamma:.0f}")
print(f"M_pos = {mass_pos:.0f}, M_neg = {mass_neg:.0f} electron masses")
print(f"ion momentum-transfer rate = {nu_mom:.2e} eV")
print(f"half-width L = {L:.2e} A = {L*1e-8:.2f} cm")
print(f"electron density ne0 = {ne0:.2e} A^-3")
print(f"recombination coefficient = {k_rec:.1f} eV A^3")
print(f"attachment rate = {nu_att:.2e} eV")
print(f"D_pos = {D_pos:.1f} eV A^2, D_neg = {D_neg:.1f} eV A^2")
print(f"hbar*exit speed c = {c_pos:.4e} eV A")
print(f"mean path D_pos/c = {mean_path:.3e} A")
print(f"nu_att/(k_rec*ne0) = {budget:.1f} (no unit)")
print(f"alpha0: formula {alpha0:.2f}, full {alpha0_full:.2f}")
print(f"n_neg0 formula = {alpha0*ne0:.3e} A^-3")
print(f"n_neg0 formula = {alpha0*ne0*1e24:.3e} cm^-3")
print(f"nu_iz: formula {nu_iz:.3e} eV, full {nu_iz_full:.3e} eV")
print(f"nu_iz formula = {nu_iz/hbar_eVs:.3e} s^-1")
print(f"nu_att/nu_iz formula = {nu_att/nu_iz:.4f}")
print(f"recombined/ionized, full = {rec_fraction:.4f}")
for z in (0.2, 0.4, 0.6, 0.8, 0.9):
    value = full.sol(z)[0]/alpha0_full
    print(f"x/L={z:.1f}: n_neg/n_neg0 parabola {1-z*z:.3f}, full {value:.3f}")
print(f"largest profile deviation = {np.max(abs(deviation)):.4f}")
print(f"edge n_pos/ne0: formula {edge_pos:.3f}, full {n_pos[-1]:.3f}")
print(f"edge n_neg/ne0, full = {a[-1]:.3f}")
print(f"edge ne/ne0, full = {s[-1]:.4f}")
print(f"friction ratio: bound {friction_bound:.4f}, full {friction_max:.4f}")
print(f"negative flux: max error/max formula = {flux_error:.3f}")
print(f"E*L/Ti at x/L=0.6: formula {field_formula:.3f}, full {field[i6]:.3f}")
print(f"drop to x/L=0.8: formula {drop_formula:.4f}, full {drop_full:.4f} eV")
print(f"ne/ne0 at x/L=0.8: formula {s8_formula:.4f}, full {s[i8]:.4f}")
print(f"drift speed/c at x/L=0.8, full = {drift8:.4f}")
print(f"central ion Debye length = {debye:.3e} A")
print(f"uniform ne, alpha0=1: n_neg/n_neg0 at 0.8 = {uniform[1.0]:.3f}")
print(f"uniform ne, alpha0={alpha0:.1f}: same ratio = {uniform[alpha0]:.3f}")
print(f"30x case: nu_att/nu_iz = {strong_ratio:.3f}")
print(f"30x case: n_neg/n_neg0 at x/L=0.6 = {strong6:.3f}")
print(f"30x case: alpha0 full = {strong.sol(0.0)[0]:.2f}")
print("tests ok")
```

Printed output:

```
Te = 3.00 eV, Ti = 0.030 eV, gamma = 100
M_pos = 60000, M_neg = 30000 electron masses
ion momentum-transfer rate = 2.00e-09 eV
half-width L = 1.00e+08 A = 1.00 cm
electron density ne0 = 1.00e-17 A^-3
recombination coefficient = 50.0 eV A^3
attachment rate = 1.00e-12 eV
D_pos = 1905.0 eV A^2, D_neg = 3810.0 eV A^2
hbar*exit speed c = 1.9519e-03 eV A
mean path D_pos/c = 9.760e+05 A
nu_att/(k_rec*ne0) = 2000.0 (no unit)
alpha0: formula 60.62, full 60.27
n_neg0 formula = 6.062e-16 A^-3
n_neg0 formula = 6.062e+08 cm^-3
nu_iz: formula 4.619e-11 eV, full 4.791e-11 eV
nu_iz formula = 7.017e+04 s^-1
nu_att/nu_iz formula = 0.0217
recombined/ionized, full = 0.0209
x/L=0.2: n_neg/n_neg0 parabola 0.960, full 0.961
x/L=0.4: n_neg/n_neg0 parabola 0.840, full 0.842
x/L=0.6: n_neg/n_neg0 parabola 0.640, full 0.644
x/L=0.8: n_neg/n_neg0 parabola 0.360, full 0.366
x/L=0.9: n_neg/n_neg0 parabola 0.190, full 0.199
largest profile deviation = 0.0237
edge n_pos/ne0: formula 2.366, full 2.389
edge n_neg/ne0, full = 1.426
edge ne/ne0, full = 0.9631
friction ratio: bound 0.0095, full 0.0092
negative flux: max error/max formula = 0.031
E*L/Ti at x/L=0.6: formula 1.875, full 1.868
drop to x/L=0.8: formula 0.0306, full 0.0304 eV
ne/ne0 at x/L=0.8: formula 0.9898, full 0.9899
drift speed/c at x/L=0.8, full = 0.0827
central ion Debye length = 3.698e+05 A
uniform ne, alpha0=1: n_neg/n_neg0 at 0.8 = 0.608
uniform ne, alpha0=60.6: same ratio = 0.368
30x case: nu_att/nu_iz = 0.342
30x case: n_neg/n_neg0 at x/L=0.6 = 0.727
30x case: alpha0 full = 57.20
tests ok
```
